Centre-of-mass theorem for momentum-resolved STEM

A focused electron probe stands at position R on a thin specimen, and a pixel detector records the full diffraction pattern. When the specimen acts as a multiplicative phase object, the first moment of that pattern is proportional to the gradient of the projected potential, averaged over the probe intensity. The proof places no limit on the size of the phase. The divergence of the moment gives the projected charge density and its integral gives a phase image, both blurred by the probe.

1. Conventions and premises

r, R and k are two-dimensional vectors perpendicular to the beam, and the beam runs along z. A plane wave is written exp(+2πi k·r), so k is a spatial frequency and the transverse momentum is hk. The Fourier transform is

  f̂(k) = ∫ f(r) exp(−2πi k·r) dr.

With this convention Parseval's theorem has no prefactor: ∫ f̂* ĝ dk = ∫ f* g dr for square-integrable f and g. The symbol e is the positive elementary charge, so the electron has charge −e.

Premise A (probe). The probe ψ(r) is normalised, ∫|ψ|² dr = 1, and its gradient is square-integrable. The origin of k is the centroid of the pattern recorded without specimen:

  ∫ k |ψ̂(k)|² dk = 0.   (1)

For an aperture whose intensity is symmetric under k → −k, this centroid is the aperture centre. Lens aberrations multiply ψ̂ by a phase factor. They leave |ψ̂|² unchanged and therefore preserve (1).

Premise B (object). The wave leaving the specimen is

  ψ_out(r,R) = ψ(r−R) exp[iσV_p(r)],  V_p(r) = ∫ V(r,z) dz.   (2)

V_p is real and bounded. It is also Lipschitz continuous, which means that |V_p(r)−V_p(r′)| ≤ C|r−r′| for some constant C. By Rademacher's theorem its gradient then exists almost everywhere, and the gradient is bounded by C. Kinks in V_p are thus allowed.

Premise C (detector). The recorded pattern is I(k,R) = |ψ̂_out(k,R)|², and the moment is taken over the whole k plane.

The constant σ follows from the electron's speed v in vacuum. A potential V raises the kinetic energy by eV. Since dp/dT = 1/v for momentum p and kinetic energy T, the momentum rises by eV/v to first order in V. Over a path dz the phase grows by eV dz/(ħv). Summing along z gives σV_p with

  σ = e/(ħv).   (3)

2. The first moment as an expectation value

Define M(R) = ∫ k I(k,R) dk / ∫ I(k,R) dk.

The denominator is 1. By Parseval's theorem it equals ∫|ψ_out|² dr. The phase factor in (2) has modulus 1, so this is ∫|ψ(r−R)|² dr = 1.

For the numerator, take the component j = x or y. The derivative of (2) is

  ∂_j ψ_out = [∂_j ψ(r−R) + iσ ψ(r−R) ∂_j V_p(r)] exp[iσV_p(r)].   (4)

The first term is square-integrable by Premise A. The second is too, because ∂_j V_p is bounded. The Fourier transform of ∂_j ψ_out is therefore 2πi k_j ψ̂_out, and it is square-integrable. Parseval's theorem, applied to ψ_out and ∂_j ψ_out, gives

  M_j(R) = ∫ ψ̂_out* k_j ψ̂_out dk = (1/2πi) ∫ ψ_out* ∂_j ψ_out dr.   (5)

The integral over k converges absolutely by the Cauchy–Schwarz inequality, since ψ̂_out and k_j ψ̂_out are both square-integrable.

3. The phase factor cancels

Multiply (4) by ψ_out* = ψ*(r−R) exp[−iσV_p(r)]. The two exponentials cancel at every point r:

  ψ_out* ∂_j ψ_out = ψ*(r−R) ∂_j ψ(r−R) + iσ |ψ(r−R)|² ∂_j V_p(r).   (6)

Insert this into (5). The first term contributes

  (1/2πi) ∫ ψ*(r−R) ∂_j ψ(r−R) dr = ∫ k_j |ψ̂(k)|² dk = 0.

Here the integration variable was shifted by R, Parseval's theorem was used in reverse, and the last equality is (1). The second term remains:

  M(R) = (σ/2π) ∫ |ψ(r−R)|² ∇V_p(r) dr.   (7)

This is the centre-of-mass theorem. The exponential was never expanded, so (7) holds for any value of σV_p that meets the premises. The moment is linear in V_p, although the pattern I(k,R) is not.

Multiplying (7) by h and using hσ/2π = e/v gives a mechanical reading:

  hM(R) = (e/v) ∫ |ψ(r−R)|² ∇V_p(r) dr.   (8)

In a field E = −∇V that is uniform over the probe and over a thickness t, the right side is −eE t/v. This is the force −eE multiplied by the transit time t/v. The pattern's centroid moves towards higher potential.

4. A strong phase, worked out from the pattern

Let σV_p = a sin(Gx), and let the probe intensity along x be a Gaussian of standard deviation s centred at X. The probe amplitude is real. Its y dependence separates and drops out of the x moment. The Jacobi–Anger expansion

  exp[ia sin(Gx)] = Σₙ Jₙ(a) exp(inGx)

turns the pattern into a coherent sum of overlapping Gaussian discs. With q = 2πk_x/G and b = Gs,

  I(q) = b √(2/π) |Σₙ Jₙ(a) exp[−b²(q−n)²] exp(inGX)|².   (9)

On the other side, (7) needs the Gaussian average of cos(Gx), which is exp(−b²/2) cos(GX). It predicts

  ⟨q⟩ = a exp(−b²/2) cos(GX).   (10)

Take the assumed values a = 3 rad, b = 0.7 and GX = 0.4. Numerical integration of q I(q) from (9) gives ⟨q⟩ = 2.1628, and (10) gives 2.1628. Beams of many orders n interfere in this pattern, yet its centroid follows the linear formula.

5. Integration: the iCOM phase image

Define the probe-blurred version of a function f by

  B[f](R) = ∫ |ψ(r−R)|² f(r) dr = ∫ |ψ(u)|² f(R+u) du.   (11)

The second form follows from r = R+u and moves the R dependence into f. Since V_p is Lipschitz continuous, its difference quotients are bounded by C. Dominated convergence then allows differentiation under the integral:

  ∇_R B[V_p] = B[∇V_p].

Equation (7) becomes

  M(R) = (1/2π) ∇_R Φ(R),  Φ(R) = σ B[V_p](R).   (12)

The measured vector field is thus a gradient. Its line integral does not depend on the path:

  Φ(R) − Φ(R₀) = 2π ∫ M·dl, taken from R₀ to R.   (13)

Φ is the integrated centre-of-mass, or iCOM, image. It is the object phase σV_p averaged over the probe intensity, and it is fixed up to an additive constant.

For a scan field on which Φ is periodic, the integration can be done in Fourier space. Let K be a spatial frequency of the scan, and let a tilde mark Fourier coefficients with respect to R. The gradient in (12) becomes multiplication by 2πiK, so M̃ = iK Φ̃. Taking the scalar product with K gives

  Φ̃(K) = K·M̃(K) / (i|K|²),  K ≠ 0.   (14)

The coefficient at K = 0 is the free constant.

Noisy data may contain a part that is not a gradient. Split M̃ into a part along K and a part perpendicular to K. The misfit |iKΦ̃ − M̃|² is then the sum of a parallel and a perpendicular contribution. Φ̃ enters the parallel one alone, and (14) makes that one zero. Equation (14) is therefore also the least-squares solution.

6. Divergence: the projected charge density

Premise D. V_p is twice continuously differentiable with bounded second derivatives. Between the limits z₁ and z₂ of the projection, ∂V/∂z has equal values at both ends.

Poisson's equation with the total charge density ρ reads

  ∂²V/∂x² + ∂²V/∂y² + ∂²V/∂z² = −ρ/ε₀.

Here ρ includes nuclei, electrons and all polarisation charge, which is why ε₀ appears without a dielectric constant. Integrate over z from z₁ to z₂. The last term on the left becomes the difference of ∂V/∂z at the two ends, which is zero by Premise D. Hence

  ∇²V_p = −ρ_p/ε₀,  ρ_p(r) = ∫ ρ(r,z) dz.   (15)

Take the divergence of (7) with respect to R. In the second form of (11) the derivative acts on ∇V_p, and the bounded second derivatives justify differentiating under the integral:

  ∇_R·M = (σ/2π) B[∇²V_p] = −(σ/2πε₀) B[ρ_p].   (16)

Solved for the charge, this is

  B[ρ_p](R) = −(2πε₀/σ) ∇_R·M(R).   (17)

Positive charge appears where the vector field M converges, in agreement with the attraction of electrons towards it.

7. Polarisation field in a GaN well between AlN barriers

Model. A foil of thickness t contains one GaN well of width L between thick AlN barriers. The growth axis is the c axis. It lies in the foil plane along x, and the well occupies |x| < L/2. Inside the foil the potential is averaged over the unit cell and depends on x alone. Outside the foil it is set to zero. Then V_p = tV(x).

The barriers are taken as free of macroscopic field, and the interfaces carry no free charge. Let P_b and P_w be the polarisations along x that barrier and well have at zero field, with ΔP = P_b − P_w > 0. The normal component of the electric displacement is continuous:

  P_b = ε₀ε_w E_w + P_w,  so  E_w = ΔP/(ε₀ε_w).   (18)

The two materials may also differ in mean inner potential. This contributes a part V_in(x), taken as Lipschitz continuous, even in x and equal in both barriers. The gradient of the full potential is

  dV/dx = −E_w (inside the well) or 0 (outside) + dV_in/dx.

Let the probe intensity along x be a Gaussian of standard deviation s centred at X. Equation (7) gives

  M_x(X) = −(σtE_w/2π) w(X) + M_in(X),   (19)

  w(X) = ½ {erf[(L/2−X)/(√2 s)] + erf[(L/2+X)/(√2 s)]}.   (20)

The function w is the fraction of the probe intensity inside the well, and w(−X) = w(X). The derivative of V_in is odd in x and the Gaussian is symmetric, so M_in(−X) = −M_in(X). The even part of a line scan therefore isolates the polarisation field:

  ½[M_x(X) + M_x(−X)] = −(σtE_w/2π) w(X).   (21)

At the well centre, X = 0, the inner-potential term vanishes without any averaging.

Input values
  Accelerating voltage: 200 kV
  Foil thickness t: 20 nm
  Well width L: 3 nm
  Probe standard deviation s (assumed): 0.5 nm
  Polarisation difference ΔP (assumed): 0.08 C/m²
  Static dielectric constant ε_w of GaN parallel to c: 10.4 (300 K, compiled value, Ioffe Institute)

Because ΔP and the probe are assumed, the results below belong to the model.

Electron constants. With γ = 1 + eU/(m_e c²), where U is the accelerating voltage and c the speed of light, the speed is v = c√(1−1/γ²) and the wavelength is λ = h/(γm_e v). This gives λ = 2.51 pm, and (3) gives σ = 0.00729 rad/(V nm).

Field. Equation (18) gives E_w = 0.869 V/nm, which is a potential drop E_w L = 2.61 V across the well.

Centroid. At X = 0 the fraction of the probe inside the well is w(0) = 0.9973. Equation (19) then gives

  M_x(0) = −0.0201 nm⁻¹.

The deflection angle for small angles is λM_x(0) = −50.4 µrad. Its negative sign means that the electrons move against the field, as (8) requires.

Comparison with the pattern width. A real Gaussian amplitude whose intensity has standard deviation s gives a Gaussian pattern of standard deviation 1/(4πs), here 0.159 nm⁻¹. The centroid shift is smaller than this width.

Phase image. The integral of w(X) over all X equals L. The inner potential is equal in both barriers and adds no net phase between them. By (13) the iCOM phase on the far +x side minus that on the far −x side is −σtE_w L = −0.380 rad.

Charge. Differentiating the polarisation term of (19) gives

  −(σtE_w/2π) [g(X+L/2) − g(X−L/2)],

where g is the normalised Gaussian of standard deviation s. Comparison with (16) identifies two charge sheets, positive at x = −L/2 and negative at x = +L/2. Each has an areal density of magnitude

  ε₀E_w = ΔP/ε_w = 0.00769 C/m².

The divergence of the polarisation term thus shows the net polarisation charge at each interface, blurred by the probe.